# Optimum Grazing Angle for Infrared Reflection-Absorption on a Real Metal: a program that tests the result

```python
"""Optimum grazing angle for infrared reflection-absorption on a metal.

Result under test: for a thin film on a metal of relative surface impedance
zeta = m*exp(-i*phi), the absorptive reflectance loss of p-polarised light is
  dR = 4 k d Im(-1/ef) sin^2 * g*(g^2 - Re zeta^2)/|g + zeta|^4,
and is largest at g = x*m, x being the largest real root of
  x^4 - 2p x^3 - 6p^2 x^2 - 2p(2p^2-1)x + (2p^2-1) = 0,  p = cos(phi).
Symbols: g = cosine of incidence angle, k = vacuum wavenumber (rad/nm),
d = film thickness (nm), ef and em = film and metal dielectric functions.
Time factor exp(-i w t); all impedances are relative to vacuum.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def layered(g, k, d, em, ef):
    """Full layered solution: reflectance, absorption in metal and in film."""
    s2 = 1 - g**2
    zm = np.sqrt(em - s2 + 0j) / em
    q = np.sqrt(ef - s2 + 0j)
    eta = q / ef
    delta = k * q * d
    h_top = np.cos(delta) - 1j * zm / eta * np.sin(delta)
    e_top = zm * np.cos(delta) - 1j * eta * np.sin(delta)
    h_inc = (h_top + e_top / g) / 2
    h_ref = (h_top - e_top / g) / 2
    refl = abs(h_ref / h_inc)**2
    metal = zm.real / (g * abs(h_inc)**2)
    return refl, metal, 1 - refl - metal


def loss(g, k, d, em, ef):
    return layered(g, k, 0.0, em, ef)[0] - layered(g, k, d, em, ef)[0]


def argmax(fn, lo, hi, n=400):
    """Grid search followed by local refinement."""
    grid = np.linspace(lo, hi, n)
    i = int(np.argmax([fn(t) for t in grid]))
    a, b = grid[max(i - 1, 0)], grid[min(i + 1, n - 1)]
    return minimize_scalar(lambda t: -fn(t), bounds=(a, b), method="bounded",
                           options={"xatol": 1e-7}).x


def quartic_roots(p):
    c = 2 * p * p - 1
    r = np.roots([1, -2 * p, -6 * p * p, -2 * p * c, c])
    return r[abs(r.imag) < 1e-6].real


def x_opt(p):
    return max(quartic_roots(p))


def cosd(t):
    return np.cos(np.radians(t))


def angle(g):
    return np.degrees(np.arccos(g))


# Optimum law against maximisation of the full layered solution.
# The test film has 1 - 1/ef = i, a purely absorptive normal response.
ef_test = 1 / (1 - 1j)
m_test, kd_test = 0.005, 1e-7
for phi in (0, 30, 45, 60, 75, 90):
    z = m_test * np.exp(-1j * np.radians(phi))
    found = argmax(lambda x: loss(x * m_test, 1.0, kd_test, 1 / z**2,
                                  ef_test), 0.2, 8)
    # Tolerance covers the omitted terms of order (x*m)^2.
    assert abs(found / x_opt(cosd(phi)) - 1) < 3e-3, (phi, found)
assert abs(x_opt(1.0) - (2 + np.sqrt(3))) < 1e-6
for p in (0.02, 0.05):
    assert abs(x_opt(p) - 1 - p**2 - 2 * p**3) < 20 * p**4
for p in np.linspace(0.01, 0.70, 70):
    assert np.sum(quartic_roots(p) > 0) == 1
# Band inversion for a real impedance beyond the reflectance minimum.
# Real zeta means real positive em: a transparent dielectric, not a metal.
# With Re em < 0, p < 1/sqrt(2) and the absorptive loss never inverts.
em_real = 1 / m_test**2 + 0j
assert loss(0.5 * m_test, 1.0, kd_test, em_real, ef_test) < 0
assert loss(2.0 * m_test, 1.0, kd_test, em_real, ef_test) > 0
# Film absorption times bare reflectance has different optima: for real zeta,
# two equal maxima at x = 3 +/- 2*sqrt(2). The search covers the upper one.
wrong = argmax(lambda x: layered(x * m_test, 1.0, kd_test, em_real,
               ef_test)[2] * layered(x * m_test, 1.0, 0, em_real,
               ef_test)[0], 1.5, 12)
assert abs(wrong / (3 + 2 * np.sqrt(2)) - 1) < 3e-3

# Rough typical example parameters: platinum-like metal, silica-like film.
plasma_ev, damping_ev = 5.0, 0.08
nu_to, nu_lo, width, eps_inf = 1075.0, 1250.0, 60.0, 2.1
thickness = 1.0
fermi_speed = 1.0e6
beam_mm, sample_mm, cone_deg = 2.0, 20.0, 2.0


def metal_eps(nu, damping=damping_ev):
    energy = const.h * const.c * nu * 100 / const.e
    return 1 - plasma_ev**2 / (energy * (energy + 1j * damping))


def film_eps(nu):
    return eps_inf * (nu_lo**2 - nu**2 - 1j * width * nu) / (
        nu_to**2 - nu**2 - 1j * width * nu)


def wave_k(nu):
    return 2 * np.pi * nu * 1e-7


k = wave_k(nu_lo)
em, ef = metal_eps(nu_lo), film_eps(nu_lo)
index = np.sqrt(em)
zeta = 1 / index
m, p = abs(zeta), zeta.real / abs(zeta)
x = x_opt(p)
g_law = x * m
theta_law = angle(g_law)
strength = (-1 / ef).imag


def linear_loss(g, k, d, em, ef, tangential=True):
    s2 = 1 - g**2
    z = np.sqrt(em - s2) / em
    dz = -1j * k * d * s2 * (1 - 1 / ef)
    if tangential:
        dz = dz + 1j * k * d * (ef - 1) * z**2
    return 4 * g * (dz * (g**2 - np.conj(z)**2)).real / abs(g + z)**4


def law_loss(g, d):
    return (4 * k * d * strength * (1 - g**2) * g
            * (g**2 - (zeta**2).real) / abs(g + zeta)**4)


# Complete first-order spectrum and energy partition against layered fields.
tiny = 1e-4
nus = np.linspace(1000, 1400, 81)
for t in (40, 75, 85, 88, 89):
    g = cosd(t)
    full = loss(g, wave_k(nus), tiny, metal_eps(nus), film_eps(nus))
    lin = linear_loss(g, wave_k(nus), tiny, metal_eps(nus), film_eps(nus))
    assert np.max(abs(full - lin)) < 1e-3 * np.max(abs(full))
    bare = layered(g, k, 0, em, ef)
    coated = layered(g, k, tiny, em, ef)
    z = np.sqrt(em - 1 + g**2) / em
    film_abs = 4 * k * tiny * strength * (1 - g**2) * g / abs(g + z)**2
    # At 40 degrees tangential absorption is a visible but small addition.
    assert abs(coated[2] / film_abs - 1) < 0.01
    assert abs((bare[0] - coated[0]) - (coated[2] + coated[1] - bare[1])) \
        < 1e-12


def exact(t, d=thickness, metal=em):
    return loss(cosd(t), k, d, metal, ef)


def bare_r(t):
    return layered(cosd(t), k, 0, em, ef)[0]


theta_exact = argmax(exact, 60, 89.95)
peak = exact(theta_exact)
assert abs(theta_exact - theta_law) < 0.3
assert abs(law_loss(g_law, thickness) / exact(theta_law) - 1) < 0.2
theta_min = argmax(lambda t: -bare_r(t), 60, 89.95)
assert abs(cosd(theta_min) / m - 1) < 0.01
assert abs(bare_r(theta_min) - (1 - p) / (1 + p)) < 0.003
theta_film = argmax(lambda t: layered(cosd(t), k, tiny, em, ef)[2], 60, 89.95)
assert abs(cosd(theta_film) / m - 1) < 0.01
low = brentq(lambda t: exact(t) - 0.9 * peak, 60, theta_exact)
high = brentq(lambda t: exact(t) - 0.9 * peak, theta_exact, 89.99)
theta_shot = argmax(lambda t: exact(t) / np.sqrt(bare_r(t)), 60, 89.95)
theta_ratio = argmax(lambda t: exact(t) / bare_r(t), 60, 89.95)
theta_product = argmax(lambda t: layered(cosd(t), k, tiny, em, ef)[2]
                       * bare_r(t), 60, 89.95)

# Effects outside the ideal first-order plane-wave law.
theta_thick = argmax(lambda t: exact(t, 5.0), 60, 89.95)
skin = 1 / (k * index.imag)
extra_ev = const.hbar * fermi_speed / (skin * 1e-9) / const.e
em_surface = metal_eps(nu_lo, damping_ev + extra_ev)
theta_surface = argmax(lambda t: exact(t, metal=em_surface), 60, 89.95)
em_double = metal_eps(nu_lo, 2 * damping_ev)
theta_double = argmax(lambda t: exact(t, metal=em_double), 60, 89.95)
offsets = (np.arange(2000) + 0.5) / 1000 - 1


def cone_signal(t):
    rays = t + cone_deg * offsets
    return np.sum(exact(rays[rays < 90])) / len(offsets)


theta_cone = argmax(cone_signal, 70, 89.95)
assert theta_cone < theta_exact


def footprint_signal(t):
    return exact(t) * min(1, cosd(t) * sample_mm / beam_mm)


theta_foot = argmax(footprint_signal, 60, 89.95)
assert abs(theta_foot - angle(max(g_law, beam_mm / sample_mm))) < 0.02
lin_all = linear_loss(g_law, k, thickness, em, ef)
lin_normal = linear_loss(g_law, k, thickness, em, ef, False)
law_peak = law_loss(g_law, thickness)
field = np.sqrt(1 - g_law**2) * 2 * g_law / abs(g_law + zeta)

print(f"Drude plasma energy {plasma_ev:.1f} eV, damping {damping_ev:.3f} eV")
print(f"film TO, LO, width {nu_to:.0f}, {nu_lo:.0f}, {width:.0f} cm^-1")
print(f"film high-frequency permittivity {eps_inf:.2f} (no unit)")
print(f"film thickness {thickness:.1f} nm")
print(f"vacuum wavenumber k {k:.4e} rad/nm")
print(f"metal permittivity {em.real:.1f} + {em.imag:.1f} i (no unit)")
print(f"metal index {index.real:.2f} + {index.imag:.2f} i (no unit)")
print(f"impedance {zeta.real:.5f} - {-zeta.imag:.5f} i (no unit)")
print(f"impedance modulus m {m:.5f}, p {p:.4f} (no unit)")
print(f"quartic root x {x:.4f} (no unit)")
print(f"small-p estimate of x {1 + p**2 + 2 * p**3:.4f} (no unit)")
print(f"optimum cosine {g_law:.5f} (no unit)")
print(f"optimum angle, law {theta_law:.2f} deg from normal")
print(f"optimum elevation, law {90 - theta_law:.2f} deg from surface")
print(f"film loss function at LO {strength:.3f} (no unit)")
print(f"normal field / incident field {field:.3f} (no unit)")
print(f"bare reflectance at law optimum {bare_r(theta_law):.4f} (no unit)")
print(f"peak loss, absorptive law {100 * law_peak:.3f} % of incident")
print(f"same angle, layered {100 * exact(theta_law):.3f} % of incident")
print(f"optimum angle, layered {theta_exact:.2f} deg")
print(f"peak loss, layered {100 * peak:.3f} % of incident")
print(f"90 % signal window {low:.2f} to {high:.2f} deg")
print(f"bare reflectance minimum {bare_r(theta_min):.4f} at "
      f"{theta_min:.2f} deg")
for t in (45, 60, 75, 80, 85, 88, 89, 89.5):
    print(f"at {t:.1f} deg: R0 {bare_r(t):.4f}, loss {100 * exact(t):.3f} %")
print(f"optimum for loss/sqrt(R0) {theta_shot:.2f} deg")
print(f"optimum for loss/R0 {theta_ratio:.2f} deg")
print(f"optimum of film absorption times R0 {theta_product:.2f} deg")
print(f"dispersive change {100 * (lin_normal / law_peak - 1):.2f} % of loss")
print(f"tangential change {100 * (lin_all / lin_normal - 1):.3f} % of loss")
print(f"finite-thickness change "
      f"{100 * (exact(theta_law) / lin_all - 1):.2f} % of loss")
print(f"optimum for 5 nm film {theta_thick:.2f} deg")
print(f"metal field decay length {skin:.1f} nm")
print(f"assumed Fermi speed {fermi_speed:.1e} m/s")
print(f"surface-scattering damping scale {1000 * extra_ev:.1f} meV")
print(f"optimum with that damping added {theta_surface:.2f} deg")
print(f"optimum with Drude damping doubled {theta_double:.2f} deg")
print(f"beam half-angle {cone_deg:.1f} deg")
print(f"optimum central angle with beam spread {theta_cone:.2f} deg")
print(f"mean loss with beam spread {100 * cone_signal(theta_cone):.3f} %")
print(f"beam width {beam_mm:.1f} mm, sample length {sample_mm:.1f} mm")
print(f"footprint-limited optimum {theta_foot:.2f} deg")
print(f"loss at footprint optimum "
      f"{100 * footprint_signal(theta_foot):.3f} %")
print("all good")
```

Printed output:

```
Drude plasma energy 5.0 eV, damping 0.080 eV
film TO, LO, width 1075, 1250, 60 cm^-1
film high-frequency permittivity 2.10 (no unit)
film thickness 1.0 nm
vacuum wavenumber k 7.8540e-04 rad/nm
metal permittivity -820.9 + 424.2 i (no unit)
metal index 7.18 + 29.54 i (no unit)
impedance 0.00777 - 0.03197 i (no unit)
impedance modulus m 0.03290, p 0.2363 (no unit)
quartic root x 1.0990 (no unit)
small-p estimate of x 1.0822 (no unit)
optimum cosine 0.03615 (no unit)
optimum angle, law 87.93 deg from normal
optimum elevation, law 2.07 deg from surface
film loss function at LO 2.583 (no unit)
normal field / incident field 1.330 (no unit)
bare reflectance at law optimum 0.6188 (no unit)
peak loss, absorptive law 7.632 % of incident
same angle, layered 6.753 % of incident
optimum angle, layered 87.63 deg
peak loss, layered 6.792 % of incident
90 % signal window 85.84 to 88.69 deg
bare reflectance minimum 0.6175 at 88.11 deg
at 45.0 deg: R0 0.9570, loss 0.546 %
at 60.0 deg: R0 0.9399, loss 1.132 %
at 75.0 deg: R0 0.8882, loss 2.521 %
at 80.0 deg: R0 0.8407, loss 3.599 %
at 85.0 deg: R0 0.7296, loss 5.650 %
at 88.0 deg: R0 0.6180, loss 6.730 %
at 89.0 deg: R0 0.6726, loss 5.471 %
at 89.5 deg: R0 0.7902, loss 3.615 %
optimum for loss/sqrt(R0) 87.78 deg
optimum for loss/R0 87.85 deg
optimum of film absorption times R0 88.13 deg
dispersive change -4.54 % of loss
tangential change 0.005 % of loss
finite-thickness change -7.31 % of loss
optimum for 5 nm film 87.05 deg
metal field decay length 43.1 nm
assumed Fermi speed 1.0e+06 m/s
surface-scattering damping scale 15.3 meV
optimum with that damping added 87.43 deg
optimum with Drude damping doubled 86.43 deg
beam half-angle 2.0 deg
optimum central angle with beam spread 86.94 deg
mean loss with beam spread 6.353 %
beam width 2.0 mm, sample length 20.0 mm
footprint-limited optimum 84.26 deg
loss at footprint optimum 5.261 %
all good
```
